# Charging Energy of a 10 nm Sphere in a GaAs-Like Medium: a program that tests the result

```python
# Result under test: a conducting sphere of radius R in a medium of relative
# permittivity eps has C = 4 pi eps0 eps R, and the step between successive
# electron-addition energies is U = e^2/C, about 11 meV for R = 10 nm, eps = 12.9.
# The work of adding the first electron to the neutral sphere is U/2.
# Also sized: temperature, a nearby conducting plane, flattening, tunnelling,
# and the quantum repulsion J and level gap of a few-electron dot.
# Lengths are in nm and energies in meV unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import sici, spherical_jn, spherical_kn

radius = 10.0
eps = 12.9
eps_fast = 10.9           # rough high-frequency permittivity of GaAs
mass = 0.067              # effective mass / free-electron mass
barrier = 300.0           # rough conduction-band barrier
plane_distance = 30.0     # sphere centre to conducting plane
half_height = 2.5         # short semi-axis of the flattened dot
tunnel_ohm = 1.0e6

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12       # meV nm
kinetic = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e21  # meV nm^2
capacitance = 4 * np.pi * sc.epsilon_0 * eps * radius * 1e-9  # farad
U = sc.e / capacitance * 1e3


# Field energy of N electrons, integrated over the space outside the sphere
def field_energy(number):
    def shell(x):
        r = radius * 1e-9 * x
        permittivity = sc.epsilon_0 * eps
        field = number * sc.e / (4 * np.pi * permittivity * r**2)
        joule = 0.5 * permittivity * field**2 * 4 * np.pi * r**2
        return joule * radius * 1e-9 / sc.e * 1e3
    return quad(shell, 1, np.inf)[0]


W = [field_energy(n) for n in range(4)]
assert abs(W[1] - U / 2) < 1e-6 * U
assert abs(W[2] - 2 * W[1] + W[0] - U) < 1e-6 * U
assert abs(W[3] - 2 * W[2] + W[1] - U) < 1e-6 * U
assert round(U) == 11
surface_field = U * 1e-3 / radius * 10    # V/nm times 10 gives MV/cm

# Thermal charge fluctuations from the explicit sum over charge states
charge = np.arange(-80, 81)
thermal = []
for temperature in (4.2, 77.0, 300.0):
    kT = sc.k * temperature / sc.e * 1e3
    weight = np.exp(-U * charge**2 / (2 * kT))
    weight /= weight.sum()
    variance_n = np.sum(weight * charge**2)
    other = weight[charge != 0].sum()
    thermal.append((temperature, kT, other, variance_n))
    if temperature > 50:
        assert abs(variance_n / (kT / U) - 1) < 2e-3

# Grounded plane: full image series against the leading-order factor
image_charge, position, total = 1.0, 0.0, 1.0
for _ in range(60):
    separation = 2 * plane_distance - position
    image_charge *= radius / separation
    position = radius**2 / separation
    total += image_charge
plane_factor = 1 - radius / (2 * plane_distance)
next_order = (radius / (2 * plane_distance))**4
assert abs(1 / total - plane_factor) < 2 * next_order

# Flattened conductor: potential of the stretched charge layer on its axis
focal = np.sqrt(radius**2 - half_height**2)
inverse_length = np.arccos(half_height / radius) / focal
for z in (0.0, 0.5 * half_height, half_height):
    def layer(mu, z=z):
        rho2 = radius**2 * (1 - mu**2)
        return 0.5 / np.sqrt(rho2 + (half_height * mu - z)**2)
    axial = quad(layer, -1, 1, limit=200)[0]
    assert abs(axial / inverse_length - 1) < 1e-6
U_flat = coulomb / eps * inverse_length

# Lifetime broadening hbar/(R_t C)
broadening = sc.hbar / (tunnel_ohm * capacitance) / sc.e * 1e3

# Pair repulsion in the lowest hard-wall orbital, in units of U
J_ratio = 2 - (sici(2 * np.pi)[0] - sici(4 * np.pi)[0] / 2) / np.pi
n_r = 1000
x_mid = (np.arange(n_r) + 0.5) / n_r
p_mid = 2 * np.sin(np.pi * x_mid)**2 / n_r
dq = 0.025
q = (np.arange(4000) + 0.5) * dq
form_factor = np.sinc(np.outer(q, x_mid) / np.pi) @ p_mid
J_fourier = 2 / np.pi * np.sum(form_factor**2) * dq
assert abs(J_fourier / J_ratio - 1) < 1e-4

# Mean square repulsion: real-space kernel against Fourier space
x_node = np.arange(1, n_r) / n_r
p_node = 2 * np.sin(np.pi * x_node)**2 / n_r
A, B = x_node[:, None], x_mid[None, :]
kernel = np.log((A + B) / np.abs(A - B)) / (2 * A * B)
square_real = p_node @ kernel @ p_mid
square_fourier = np.sum(q * form_factor**2) * dq
assert abs(square_real / square_fourier - 1) < 2e-3
variance_V = (square_fourier - J_ratio**2) * U**2


# Lowest radial level by finite differences; the wave vanishes at the last edge
def radial_level(l, step, count, height):
    r = step * np.arange(1, count + 1)
    diagonal = kinetic * (2 / step**2 + l * (l + 1) / r**2)
    diagonal = diagonal + np.where(r > radius, height, 0.0)
    off = np.full(count - 1, -kinetic / step**2)
    value, vector = eigh_tridiagonal(diagonal, off, select='i',
                                     select_range=(0, 0))
    return value[0], r, vector[:, 0]**2


def repulsion(r, probability):
    pair = 1 / np.maximum(r[:, None], r[None, :])
    return coulomb / eps * (probability @ pair @ probability)


# Hard wall
x_p = brentq(lambda x: spherical_jn(1, x), 4.0, 5.0)
hard = [kinetic * (x / radius)**2 for x in (np.pi, x_p)]
for l in (0, 1):
    level, r, prob = radial_level(l, radius / 1001, 1000, 0.0)
    assert abs(level / hard[l] - 1) < 1e-4
    if l == 0:
        assert abs(repulsion(r, prob) / (J_ratio * U) - 1) < 1e-4
gap = hard[1] - hard[0]
assert gap > U and J_ratio > 1
# The double s-to-p excitation lies below the single 1s-to-2s excitation
assert 2 * gap < 3 * hard[0]
correlation_bound = variance_V / (2 * gap)


# Finite barrier: matching of spherical Bessel functions at the surface
def mismatch(x, l):
    k = x / radius
    kappa = np.sqrt(barrier / kinetic - k**2)
    inner = spherical_jn(l, x)
    outer = spherical_kn(l, kappa * radius)
    inner_slope = k * spherical_jn(l, x, derivative=True)
    outer_slope = kappa * spherical_kn(l, kappa * radius, derivative=True)
    return inner_slope * outer - outer_slope * inner


soft = []
for l, low, high in ((0, np.pi / 2, np.pi), (1, np.pi, x_p)):
    root = brentq(mismatch, low, high, args=(l,))
    soft.append(kinetic * (root / radius)**2)
    level, r, prob = radial_level(l, radius / 250.5, 1000, barrier)
    assert abs(level / soft[l] - 1) < 2e-3
    if l == 0:
        J_soft = repulsion(r, prob)
        outside = prob[r > radius].sum()
assert soft[0] < hard[0] and J_soft < J_ratio * U

print(f"Sphere radius: {radius:.1f} nm")
print(f"Relative permittivity: {eps:.1f}")
print(f"e^2/(4 pi eps0): {coulomb:.1f} meV nm")
print(f"Capacitance: {capacitance * 1e18:.2f} aF")
print(f"Addition-energy step U = e^2/C: {U:.2f} meV")
print(f"First-electron energy e^2/(2C): {U / 2:.2f} meV")
for n in (1, 2, 3):
    print(f"Field energy with {n} electron(s): {W[n]:.2f} meV")
print(f"Surface field of one electron: {surface_field:.4f} MV/cm")
for temperature, kT, other, variance_n in thermal:
    print(f"T = {temperature:.1f} K: kT = {kT:.3f} meV, kT/U = {kT / U:.4f}")
    print(f"  probability of n not 0: {other:.3g}, var n: {variance_n:.3g}")
print(f"Plane distance from centre: {plane_distance:.1f} nm")
print(f"Plane factor, leading order: {plane_factor:.4f}")
print(f"Plane factor, image series: {1 / total:.4f}")
print(f"U with plane, image series: {U / total:.2f} meV")
print(f"Flattened dot semi-axes: {radius:.1f} and {half_height:.1f} nm")
print(f"U of flattened conductor: {U_flat:.2f} meV")
print(f"Tunnel resistance: {tunnel_ohm / 1e6:.1f} Mohm")
print(f"Resistance quantum h/e^2: {sc.h / sc.e**2 / 1e3:.2f} kohm")
print(f"Lifetime broadening hbar/(R_t C): {broadening:.4f} meV")
print(f"High-frequency permittivity (rough): {eps_fast:.1f}")
print(f"U with that permittivity: {coulomb / eps_fast / radius:.2f} meV")
print(f"Effective mass ratio (rough): {mass:.3f}")
print(f"hbar^2/(2m): {kinetic:.1f} meV nm^2")
print(f"Hard-wall repulsion ratio J/U: {J_ratio:.4f}")
print(f"Hard-wall repulsion J: {J_ratio * U:.2f} meV")
print(f"First root of tan x = x above zero: {x_p:.4f}")
print(f"Hard-wall s and p levels: {hard[0]:.2f}, {hard[1]:.2f} meV")
print(f"Hard-wall s-p gap: {gap:.2f} meV")
print(f"Mean of (R/r12)^2: {square_fourier:.4f}")
print(f"Variance of pair repulsion: {variance_V:.1f} meV^2")
print(f"Second-order lowering, upper bound: {correlation_bound:.2f} meV")
print(f"Barrier height (rough): {barrier:.0f} meV")
print(f"Finite-barrier s and p levels: {soft[0]:.2f}, {soft[1]:.2f} meV")
print(f"Finite-barrier s-p gap: {soft[1] - soft[0]:.2f} meV")
print(f"Finite-barrier repulsion J: {J_soft:.2f} meV")
print(f"Probability outside the dot: {outside:.4f}")
print("success")
```

Output:

```
Sphere radius: 10.0 nm
Relative permittivity: 12.9
e^2/(4 pi eps0): 1440.0 meV nm
Capacitance: 14.35 aF
Addition-energy step U = e^2/C: 11.16 meV
First-electron energy e^2/(2C): 5.58 meV
Field energy with 1 electron(s): 5.58 meV
Field energy with 2 electron(s): 22.33 meV
Field energy with 3 electron(s): 50.23 meV
Surface field of one electron: 0.0112 MV/cm
T = 4.2 K: kT = 0.362 meV, kT/U = 0.0324
  probability of n not 0: 4.02e-07, var n: 4.02e-07
T = 77.0 K: kT = 6.635 meV, kT/U = 0.5944
  probability of n not 0: 0.483, var n: 0.594
T = 300.0 K: kT = 25.852 meV, kT/U = 2.3160
  probability of n not 0: 0.738, var n: 2.32
Plane distance from centre: 30.0 nm
Plane factor, leading order: 0.8333
Plane factor, image series: 0.8325
U with plane, image series: 9.29 meV
Flattened dot semi-axes: 10.0 and 2.5 nm
U of flattened conductor: 15.20 meV
Tunnel resistance: 1.0 Mohm
Resistance quantum h/e^2: 25.81 kohm
Lifetime broadening hbar/(R_t C): 0.0459 meV
High-frequency permittivity (rough): 10.9
U with that permittivity: 13.21 meV
Effective mass ratio (rough): 0.067
hbar^2/(2m): 568.7 meV nm^2
Hard-wall repulsion ratio J/U: 1.7861
Hard-wall repulsion J: 19.94 meV
First root of tan x = x above zero: 4.4934
Hard-wall s and p levels: 56.12, 114.82 meV
Hard-wall s-p gap: 58.69 meV
Mean of (R/r12)^2: 4.9150
Variance of pair repulsion: 214.9 meV^2
Second-order lowering, upper bound: 1.83 meV
Barrier height (rough): 300 meV
Finite-barrier s and p levels: 43.09, 87.64 meV
Finite-barrier s-p gap: 44.55 meV
Finite-barrier repulsion J: 17.37 meV
Probability outside the dot: 0.0186
success
```
